# Weak-localisation magnetoconductance and the phase-coherence length of a diffusive film, part 2

A weak perpendicular field $B$ changes the conductivity of a disordered thin film by $\Delta\sigma=\sigma_{xx}(B)-\sigma_{xx}(0)$, through interference between closed electron paths and their reverses. A first derivation, from the areas of these paths, gave the law (5); a second follows here.

The algebra uses atomic units, $\hbar=e=m_e=1$. The film has Fermi wave number $k_F$, Fermi velocity $v_F$, elastic time $\tau$, mean free path $l=v_F\tau$, diffusion constant $D=v_F^2\tau/2$, phase-coherence time $\tau_\phi$, $L_\phi=\sqrt{D\tau_\phi}$ and classical conductivity $\sigma_0$. We write $z=B_\phi/B$ for $B>0$; $\psi$ is the digamma function.

With $\mathbf Q$ the total wave vector of a path and its reversed partner, one collision and flight contribute $\Pi(Q)=1-D\tau Q^2$; phase loss removes a further $\tau/\tau_\phi$. In a field the phases of the two paths add. Summing over flights gives

$$\delta\sigma=-\frac{2D}{\pi}\,C(\mathbf r,\mathbf r),\tag{6}$$

where, at zero field, $C(\mathbf r,\mathbf r)$ is the integral of $1/(DQ^2+1/\tau_\phi)$ over $d^2Q/(2\pi)^2$. A non-singular term, from an additional collision linking the two end parts of the path, was dropped.

The zero-field return density after time $t$ is $1/(4\pi Dt)$. For loops of signed area $A$, with $x_B=2BDt$, the first derivation found

$$\langle\cos2BA\rangle=\prod_{n\ge1}\left(1+\frac{x_B^2}{\pi^2n^2}\right)^{-1}=\frac{x_B}{\sinh x_B},\tag{3}$$

$$\Delta\sigma=\frac1{2\pi^2}\int_0^\infty\frac{dt}{t}\,e^{-t/\tau_\phi}\left[1-\frac{2BDt}{\sinh(2BDt)}\right].\tag{4}$$

Short times cancel in (4). With $s=4BDt$, its integral becomes

$$I(z)=\int_0^\infty ds\,e^{-zs}\left[\frac1s-\frac1{2\sinh(s/2)}\right].$$

In ordinary units the result is

$$\boxed{\Delta\sigma=G_0\left[\psi\!\left(\frac12+\frac{B_\phi}{B}\right)-\ln\frac{B_\phi}{B}\right],\quad G_0=\frac{e^2}{2\pi^2\hbar},\quad B_\phi=\frac{\hbar}{4eL_\phi^2}.}\tag{5}$$

The numerical output at the end also lists checks of the first derivation: its prefactor, closed lattice walks (with $x=x_B$), and return weights in small disordered lattices.

### The field as a change of spectrum

Let $K(\boldsymbol\rho)$ be the weight, in real space, of a flight by $\boldsymbol\rho$. Its Fourier transform is $\Pi(Q)$, so its total weight is one and $\langle\rho_i\rho_j\rangle=2D\tau\delta_{ij}$. Consider its action on a smooth function $F$ near a point $\mathbf r$. Choose the gauge in which the vector potential $\mathbf A$ has no component along straight lines through $\mathbf r$. No phase is then gained in the flight, and a Taylor expansion gives

$$\int d^2\rho\,K(\boldsymbol\rho)F(\mathbf r+\boldsymbol\rho)=F+D\tau\nabla^2F.$$

In any other gauge the added phase is twice that of one electron, so $\nabla$ becomes $\nabla+2i\mathbf A$, up to a sign that does not affect the spectrum. Summing the series of flights, with the loss rate $1/\tau_\phi$ included, shows that $C$ is the inverse of

$$\mathcal L=D(-i\nabla+2\mathbf A)^2+\frac1{\tau_\phi}.$$

The expansion requires $F$ to vary little over $l$. In a field this means $Bl^2\ll1$.

Let $\boldsymbol\pi=-i\nabla+2\mathbf A$. Its components obey

$$[\pi_x,\pi_y]=-2i(\partial_xA_y-\partial_yA_x)=-2iB.$$

Two operators whose commutator has magnitude $c$ form a harmonic oscillator, and the sum of their squares has eigenvalues $c(2n+1)$. Here $c=2B$, so

$$\pi_x^2+\pi_y^2\ \longrightarrow\ 4B\left(n+\tfrac12\right),\qquad n=0,1,2,\ldots$$

To count the states in a level, choose $\mathbf A=(0,Bx)$. The eigenfunctions are $e^{iqy}$ times an oscillator function centred at $x=-q/(2B)$. In a rectangle with sides $L_x$ and $L_y$, the values of $q$ are spaced by $2\pi/L_y$, and centres inside the rectangle cover a range $2BL_x$ of $q$. The number of states per area is therefore $2B/(2\pi)=B/\pi$.

### Comparing equal numbers of modes

In an unbounded uniform film $C(\mathbf r,\mathbf r)$ does not depend on position. The first $N$ levels contribute

$$C_B^{(N)}=\frac B\pi\sum_{n=0}^{N-1}\frac1{4DB(n+\frac12)+1/\tau_\phi}
=\frac1{4\pi D}\sum_{n=0}^{N-1}\frac1{n+\frac12+z},$$

because $1/(4DB\tau_\phi)=z$. At zero field the density of modes in the variable $Q^2$ is $1/(4\pi)$. An interval of width $4B$ thus holds $B/\pi$ modes, as many as one level. The field gathers the modes of each interval at its centre. The comparison with equal mode number has an upper limit $Q^2=4BN$:

$$C_0^{(N)}=\frac1{4\pi}\int_0^{4BN}\frac{d(Q^2)}{DQ^2+1/\tau_\phi}=\frac1{4\pi D}\ln\frac{N+z}{z}.$$

Equation (6) then gives

$$\Delta\sigma=\frac{2D}\pi(C_0-C_B)=\frac1{2\pi^2}\lim_{N\to\infty}\left[\ln\frac{N+z}{z}-\sum_{n=0}^{N-1}\frac1{n+\frac12+z}\right].$$

The digamma function has the representation $\psi(q)=\lim_{N\to\infty}[\ln N-\sum_{n=0}^{N-1}1/(n+q)]$. Since $\ln(N+z)-\ln N\to0$, the result is again

$$\Delta\sigma=G_0\left[\psi(\tfrac12+z)-\ln z\right].$$

The sign has a geometric reason. The logarithm is the area under the convex function $1/(n+z)$, and the sum is its midpoint approximation, which is smaller for a convex function. Gathering modes at the centres lowers $C$ and raises the conductance. For a distant interval the difference is close to $1/[12(n+\frac12+z)^3]$, so high modes contribute little. This is the spectral form of the cancellation found earlier at short times.

A numerical test inverted a square-lattice version of $\mathcal L$ on $141\times141$ sites, with $L_\phi$ equal to 12 lattice spacings. For $B/B_\phi=1$, 3 and 8 it gave $\Delta\sigma/G_0=0.03636$, 0.20710 and 0.62345. The continuum law gives 0.03649, 0.20788 and 0.62673. The differences are at most about half a per cent of the law.

### What the field scale means

For weak field, $z$ is large. Expanding the bracket in the integral of the first derivation as $s/24-7s^3/5760$ and integrating with $e^{-zs}$ gives

$$\frac{\Delta\sigma}{G_0}=\frac1{24}\left(\frac B{B_\phi}\right)^2-\frac7{960}\left(\frac B{B_\phi}\right)^4+\cdots.\tag{7}$$

In ordinary units the leading term is $\Delta\sigma\simeq(2G_0/3)(eBL_\phi^2/\hbar)^2$. The curvature at zero field grows as $L_\phi^4$, and the length follows from its fourth root. A relative error in the curvature becomes about one quarter as large in $L_\phi$.

For $B_\phi\ll B\ll\hbar/(2el^2)$ the law approaches $G_0[\ln(B/B_\phi)-1.9635]$, where the number is $\psi(1/2)$. In this range the field suppresses loops of duration longer than about $\hbar/(eBD)$, so $B$ replaces dephasing as the long-time cutoff. The approach is slow: the first omitted term is $\psi'(1/2)B_\phi/B=(\pi^2/2)B_\phi/B$ in units of $G_0$.

The field scale satisfies

$$B_\phi L_\phi^2=\frac{\hbar}{4e}=\frac1{8\pi}\,\frac he\approx0.040\,\frac he .$$

It marks neither saturation nor one flux quantum through a coherent area. A loop of duration $\tau_\phi$ has root-mean-square area $L_\phi^2/\sqrt3$. At $B=B_\phi$ the phase between its two directions is therefore typically $2/(4\sqrt3)\approx0.29$ radians. Most of the change lies at higher fields.

The field scale determines $L_\phi$ without separate knowledge of $D$. Finding $\tau_\phi=L_\phi^2/D$ needs $D$ as well, for example from density, mobility and effective mass.

### What each derivation assumes

Both derivations rest on the same prefactor. They share $k_Fl\gg1$, isotropic elastic scattering, negligible spin coupling, and the neglect of pairs of paths other than identical and reversed ones. Both need $B\ll\hbar/(2el^2)$. At that limiting field the parameter $2eBD\tau/\hbar$ is one half, and even loops lasting one scattering time acquire an appreciable phase.

The first derivation also assumes Gaussian trajectories in an unbounded plane, since this gives the area distribution (3). It uses the exponential loss of coherence only in the final integral. If the loss depends on duration alone but follows another function $h(t)$, with $h(0)=1$, then $h(t)$ replaces $e^{-t/\tau_\phi}$ in (4), provided the integral converges. The digamma form is then generally lost, and a fitted $L_\phi$ becomes an effective length.

The second derivation needs no path measure and no distribution of areas. It assumes that phase loss is a constant rate, so that $1/\tau_\phi$ adds equally to every eigenvalue of the diffusion operator. It also uses the unbounded film, but in a different place: to obtain equally spaced levels with equal numbers of states. For a film with edges one would solve for the eigenfunctions of $\mathcal L$ with the proper boundary conditions, and (5) need not hold.

The two descriptions meet in the return density. Summing the decay of all levels gives

$$\frac B\pi\sum_{n=0}^{\infty}e^{-4BD(n+1/2)t}=\frac B{2\pi\sinh(2BDt)}=\frac1{4\pi Dt}\,\frac{2BDt}{\sinh(2BDt)},$$

which is the zero-field density times the average phase factor (3).

### A gallium arsenide quantum well

The example is a symmetric GaAs well of width 25 nm at 4.2 K, with density $3.0\times10^{11}\ \mathrm{cm^{-2}}$, mobility $8000\ \mathrm{cm^2/Vs}$, mass $0.067m_e$ and $\tau_\phi=10$ ps. These are rough model inputs. GaAs suits the problem because it has one low-lying conduction valley and a light mass, while its spin splitting allows the neglect of spin to be assessed.

The density gives $k_F=\sqrt{2\pi n}=0.137\ \mathrm{nm^{-1}}$ and $v_F=2.37\times10^5$ m/s. The mobility gives $\tau=0.305$ ps, so $l=v_F\tau=72$ nm and $k_Fl=9.9$. Then

$$D=\tfrac12v_Fl=86\ \mathrm{cm^2/s},\qquad L_\phi=\sqrt{D\tau_\phi}=293\ \mathrm{nm}\ (5.5\times10^3\ \text{bohr}).$$

With $\hbar/e=658\ \mathrm{T\,nm^2}$, the field scale is

$$B_\phi=\frac{658}{4(293)^2}\ \mathrm T=1.92\ \mathrm{mT}\ (8.2\times10^{-9}\ \text{atomic units}).$$

The conductance unit is $G_0=12.3\ \mathrm{\mu S}$. The table gives the law (5), and the length that would be inferred by equating each value of $\Delta\sigma$ to the leading parabola alone.

| $B$ (mT) | $\Delta\sigma$ ($\mu$S) | inferred length (nm) |
|---:|---:|---:|
| 0.5 | 0.0345 | 292 |
| 1 | 0.134 | 290 |
| 2 | 0.484 | 283 |
| 5 | 2.11 | 258 |
| 10 | 5.03 | 227 |
| 20 | 9.72 | 189 |

At 5 mT, $B/B_\phi=2.61$. The law gives $\Delta\sigma/G_0=2.11/12.3=0.17$, whereas the parabola would give $2.61^2/24=0.28$. The fourth root of their ratio is 0.88, which turns 293 nm into 258 nm. The shortfall comes from using the low-field form outside its range; a fit to the full digamma law does not have this bias within the model. The logarithmic form is not accurate at these fields either. At 20 mT, $B/B_\phi=10.4$ and it gives $\Delta\sigma/G_0=0.38$, against $9.72/12.3=0.79$ from the full law.

The diffusive limit $\hbar/(2el^2)$ is 63 mT, so 20 mT is already 0.32 of it, and the last row is less secure than the first ones. The small ratio $\tau/\tau_\phi=0.03$ does not make the law accurate to a few per cent, because this ratio enters the low-field curvature with a large coefficient: about nine as the ratio tends to zero, and effectively about seven at 0.03. If the finite length of the flights is kept, for isotropic scattering, the rise is about 21 per cent below (5) at low field and 28 per cent below it at 20 mT. A length inferred from (5) would then be about 6 and 17 per cent too short, respectively. These figures come from the theory beyond the diffusion approximation and are neither derived here nor contained in the numerical output. They apply phase loss only to the flights of the closed loop; applying it to the two end flights as well raises the shortfalls to about 26 and 33 per cent. The table shows the diffusive law, not a prediction of this accuracy for the well. The zero-field reduction, with a cutoff near $\tau$, is about 11 per cent of the classical conductivity $\sigma_0=385\ \mathrm{\mu S}$; keeping the non-singular term from the linking collision, of size about $G_0\ln2$, lowers it to about 9 per cent. That ratio indicates how far an expansion to first order can be trusted; it is not a calculation of the next order.

Two classical and thermal effects are smaller. The classical conductivity $\sigma_0/[1+(\mu B)^2]$, with mobility $\mu$, falls by about 1 per cent of the quantum rise at 20 mT. The thermal energy is 3.4 per cent of the Fermi energy. In a hard-wall estimate the Fermi energy is 0.40 of the gap to the second subband, consistent with one occupied subband.

Spin precession sets a more specific limit. If a path rotates the spin by angle $\theta$, its reverse applies the inverse rotation. The spin factor in the cross term is then half the trace of the squared rotation matrix, which is $\cos\theta$. For precession at rate $\Omega$ about an axis randomised in time $\tau$, $\langle\theta^2\rangle=2\Omega^2\tau t$, so the initial loss is $\Omega^2\tau t$. The curvature weights durations by $t e^{-t/\tau_\phi}$, whose mean is $2\tau_\phi$. The estimated loss of curvature is therefore $2\Omega^2\tau\tau_\phi$. A rough spin-splitting constant of $0.020\ \mathrm{eV\,nm^3}$ makes this 6 per cent, but that figure is too high for closed paths. The part of the splitting linear in momentum, which dominates here, has zero time integral around a closed path, so its effect nearly cancels at small angles. The remaining part, which varies as the third harmonic of the direction of motion, gives a loss of about 1 per cent. The inferred length is then too short by well under 1 per cent.

For a real well of this kind, a coherence length of a few hundred nanometres at liquid-helium temperature is a reasonable order of magnitude. The chosen mobility is far below that of high-mobility GaAs structures, and it is what keeps $l$ well below $L_\phi$. Real wells break the assumption of spin-independent motion, though the estimate above makes the resulting shift small for these inputs. An asymmetric well adds another spin splitting, which has not been sized here. Interaction corrections to the magnetoconductance are also absent, so a fitted $L_\phi$ can absorb part of them. To extract the length, one should fit (5) at fields well below 63 mT in this example and check that the result is stable when the upper field limit is lowered. Stability does not remove the error from finite $\tau/\tau_\phi$, which remains at low field; when it matters, a theory that keeps the finite length of the flights should replace (5). The full numerical output follows the text.

## Computed values

```
prefactor, Green functions / formula: 1.0019
closed walks, x = 1.5: x/sinh x = 0.70446
  mean phase factor, 60 steps: 0.70753
  mean phase factor, 240 steps: 0.70521
B/Bphi = 1: lattice 0.03636, law F 0.03649
B/Bphi = 3: lattice 0.20710, law F 0.20788
B/Bphi = 8: lattice 0.62345, law F 0.62673
return weight x sites, B = 0: 4.02
return weight x sites, with B: 2.69
digamma(1/2) = -1.9635
GaAs well, rough typical inputs:
  density = 3.0e+11 cm^-2
  mobility = 8000 cm2/Vs
  mass ratio = 0.067, temperature = 4.2 K
  tau_phi = 10 ps, width = 25 nm
  spin-splitting constant = 0.020 eV nm^3
  g factor (magnitude) = 0.44
kF = 0.1373 nm^-1, vF = 2.372e+05 m/s
tau = 0.305 ps, l = 72.3 nm
kF*l = 9.93, D = 85.8 cm^2/s
Fermi energy = 0.01072 eV
sigma0 = 384.5 uS, G0 = 12.331 uS
Lphi = 292.8 nm = 5534 bohr
Bphi = 1.919 mT = 8.164e-09 a.u.
Bphi*Lphi^2/(h/e) = 0.03979
rms loop area at tau_phi = 49508 nm^2
diffusive limit hbar/(2 e l^2) = 63.0 mT
B = 0.5 mT: B/Bphi = 0.261, dsigma = 0.0345 uS, parabola Lphi = 292.0 nm
B = 1.0 mT: B/Bphi = 0.521, dsigma = 0.1337 uS, parabola Lphi = 289.7 nm
B = 2.0 mT: B/Bphi = 1.042, dsigma = 0.4844 uS, parabola Lphi = 282.6 nm
B = 5.0 mT: B/Bphi = 2.606, dsigma = 2.1104 uS, parabola Lphi = 258.3 nm
B = 10.0 mT: B/Bphi = 5.211, dsigma = 5.0263 uS, parabola Lphi = 226.9 nm
B = 20.0 mT: B/Bphi = 10.422, dsigma = 9.7235 uS, parabola Lphi = 189.2 nm
Neglected effects, as fractions:
  spin precession, loss of curvature: 0.0615
  tau/tau_phi: 0.0305
  top field / diffusive limit: 0.318
  classical / quantum change at top field: 0.0101
  zero-field localisation / sigma0: 0.113
  kT/EF: 0.0338
  Zeeman energy/kT at top field: 0.0014
  EF / second-subband gap (hard walls): 0.398
```
